# Even Ordering of ALD Supercycles with an Integer Error Accumulator: a program that tests the result

```python
"""
Result under test: an integer error accumulator orders M cycles of type B and
N-M cycles of type A so that, in the endlessly repeated supercycle, every
window of L cycles holds floor(L*M/N) or ceil(L*M/N) B cycles. Conversely,
every order with window counts differing by at most one is of this kind.
Symbols: N cycles per supercycle, M of them B, e0 starting error (0 <= e0 < N),
L window length. An order is an array with 1 for B and 0 for A.
Example: hafnium aluminate film, A = HfO2 cycle, B = Al2O3 cycle.
Lengths in nm, metal doses in atoms per nm^2.
"""
from itertools import product
from math import gcd
import numpy as np
from scipy.constants import N_A
from scipy.ndimage import gaussian_filter1d


def accumulate(N, M, e0):
    """Run the integer algorithm; return the order and the error after each cycle."""
    error, order, trace = e0, [], []
    for _ in range(N):
        error += M
        if error >= N:
            order.append(1)
            error -= N
        else:
            order.append(0)
        trace.append(error)
    return np.array(order), trace


def window_sums(values, L):
    """Explicit sums over L successive cycles for every start in the supercycle."""
    N = len(values)
    repeated = np.tile(values, 2 + L // N)
    view = np.lib.stride_tricks.sliding_window_view(repeated, L)
    return view[:N].sum(axis=1)


def spread(values, L):
    return np.ptp(window_sums(values, L))


def letters(order):
    return "".join("B" if b else "A" for b in order)


# --- Direct theorem: run the algorithm and count, for all small cases ---
cases = 0
for N in range(1, 14):
    for M in range(N + 1):
        for e0 in range(N):
            order, trace = accumulate(N, M, e0)
            k = np.arange(1, N + 1)
            prefix = np.cumsum(order)
            assert order.sum() == M and trace[-1] == e0
            assert np.array_equal(prefix, (e0 + k * M) // N)
            if e0 == N // 2:
                assert np.max(np.abs(prefix - k * M / N)) <= 0.5 + 1e-12
            for L in range(1, 2 * N + 1):
                counts = window_sums(order, L)
                q, r = divmod(L * M, N)
                assert np.sum(counts == q + 1) == r
                assert np.sum(counts == q) == N - r
            if M > 0:
                places = np.flatnonzero(np.tile(order, 2)) + 1
                j = np.arange(1, 2 * M + 1)
                assert np.array_equal(places, -((e0 - j * N) // M))
                gaps = np.diff(places)
                assert gaps.min() >= N // M and gaps.max() <= -(-N // M)
            if 2 * M <= N and N > 1:
                assert not np.any(order * np.roll(order, 1))
            cases += 1

# --- Converse and lower bound: enumerate every order of up to 10 cycles ---
enumerated = 0
for N in range(1, 11):
    balanced = {M: set() for M in range(N + 1)}
    for word in product((0, 1), repeat=N):
        array = np.array(word)
        M = sum(word)
        spreads = [spread(array, L) for L in range(1, N)]
        for L, width in enumerate(spreads, start=1):
            if (L * M) % N:
                assert width >= 1
        if all(width <= 1 for width in spreads):
            balanced[M].add(word)
        enumerated += 1
    for M in range(N + 1):
        made = {tuple(int(b) for b in accumulate(N, M, e)[0]) for e in range(N)}
        first = next(iter(made))
        shifts = {first[i:] + first[:i] for i in range(N)}
        assert balanced[M] == made == shifts
        assert len(made) == N // gcd(M, N)

# --- Worked example: three orders with the same numbers of cycles ---
N, M, e0, supercycles = 17, 5, 8, 6
growth_A, growth_B = 0.10, 0.09            # nm per cycle, rough typical values
density_A, density_B = 9.5, 3.0            # g/cm^3, rough film densities
molar_A = 178.49 + 2 * 15.999              # g/mol, HfO2
molar_B = 2 * 26.982 + 3 * 15.999          # g/mol, Al2O3
metal_A = density_A * N_A / molar_A / 1e21       # Hf per nm^3
metal_B = 2 * density_B * N_A / molar_B / 1e21   # Al per nm^3
dose_A, dose_B = metal_A * growth_A, metal_B * growth_B

mixed, trace = accumulate(N, M, e0)
blocked = np.array([0] * (N - M) + [1] * M)
places = np.flatnonzero(mixed)
gaps = np.diff(np.append(places, places[0] + N))
sorted_gaps = np.sort(gaps)
same_gaps = np.zeros(N, dtype=int)
same_gaps[np.cumsum(np.append(0, sorted_gaps[:-1]))] = 1
orders = {"accumulator": mixed, "sorted gaps": same_gaps, "blocked": blocked}
assert all(order.sum() == M for order in orders.values())
worst = {name: max(spread(o, L) for L in range(1, N)) for name, o in orders.items()}
assert worst["accumulator"] == 1
assert worst["sorted gaps"] > 1            # even gaps alone do not suffice


def al_fraction(al, hf):
    return al / (al + hf)


period = (N - M) * growth_A + M * growth_B
thickness = np.where(mixed == 1, growth_B, growth_A)
thickness_spread = max(spread(thickness, L) for L in range(1, N))
assert thickness_spread <= abs(growth_A - growth_B) + 1e-12

# --- Neglected effect: weaker growth on the other oxide ---
# Every supercycle, the first included, is taken to follow an identical one.
loss = 0.20                                # assumed fractional loss


def with_surface_loss(order):
    factor = np.where(order != np.roll(order, 1), 1 - loss, 1.0)
    al = dose_B * factor * order
    hf = dose_A * factor * (1 - order)
    height = factor * np.where(order == 1, growth_B, growth_A)
    return al, hf, height


al_mixed, hf_mixed, _ = with_surface_loss(mixed)
al_spread = max(spread(al_mixed, L) for L in range(1, N))
hf_spread = max(spread(hf_mixed, L) for L in range(1, N))
assert al_spread <= (1 - loss) * dose_B + 1e-10
assert hf_spread <= (1 + loss) * dose_A + 1e-10

# --- Neglected effect: intermixing as a Gaussian blur ---
blur = 0.30                                # nm, assumed standard deviation


def ripple_fourier(order, sigma):
    """RMS ripple of the Al2O3 volume fraction from its Fourier series."""
    edges = np.append(0, np.cumsum(np.where(order == 1, growth_B, growth_A)))
    q = 2 * np.pi * np.arange(1, 61) / period
    low, high = edges[:-1][order == 1], edges[1:][order == 1]
    waves = np.exp(-1j * np.outer(q, low)) - np.exp(-1j * np.outer(q, high))
    coefficient = waves.sum(axis=1) / (1j * q * period)
    return np.sqrt(2 * np.sum(np.abs(coefficient)**2 * np.exp(-(q * sigma)**2)))


def ripple_grid(order, sigma, step=0.001):
    """The same ripple by direct convolution on a depth grid."""
    points = np.rint(np.where(order == 1, growth_B, growth_A) / step).astype(int)
    profile = np.tile(np.repeat(order.astype(float), points), supercycles)
    return gaussian_filter1d(profile, sigma / step, mode="wrap", truncate=6).std()


ripples = {}
for name, order in orders.items():
    ripples[name] = ripple_fourier(order, blur)
    assert np.isclose(ripples[name], ripple_grid(order, blur), rtol=1e-3)
assert ripples["accumulator"] < ripples["sorted gaps"] < ripples["blocked"]
volume_B = M * growth_B / period
ripple_sharp = np.sqrt(volume_B * (1 - volume_B))

# --- Report ---
print(f"accumulator cases tested (N up to 13): {cases}")
print(f"orders enumerated (N up to 10): {enumerated}")
print(f"N = {N}, M = {M}, e0 = {e0}, supercycles = {supercycles}")
print("error after each cycle:", *trace)
for name, order in orders.items():
    print(f"order, {name}: {letters(order)}")
print("cyclic gaps, accumulator:", *gaps)
print("cyclic gaps, sorted:", *sorted_gaps)
for name in orders:
    print(f"largest window spread, {name}: {worst[name]} B cycles")
for start in (0, e0):
    k = np.arange(1, N + 1)
    off = np.max(np.abs(np.cumsum(accumulate(N, M, start)[0]) - k * M / N))
    print(f"largest early-stop error, e0 = {start}: {off:.3f} B cycles")
print(f"growth per cycle: HfO2 {growth_A:.2f}, Al2O3 {growth_B:.2f} nm")
print(f"film density: HfO2 {density_A:.1f}, Al2O3 {density_B:.1f} g/cm^3")
print(f"metal dose per cycle: Hf {dose_A:.2f}, Al {dose_B:.2f} per nm^2")
print(f"supercycle {period:.2f} nm, film {supercycles * period:.2f} nm")
print(f"largest window thickness spread, accumulator: {thickness_spread:.3f} nm")
nominal = al_fraction(M * dose_B, (N - M) * dose_A)
print(f"nominal Al cation fraction: {nominal:.3f}")
for L in (5, 10):
    q, r = divmod(L * M, N)
    print(f"L = {L}: mean {L * M / N:.3f} B; {r} windows hold {q + 1}, {N - r} hold {q}")
    for name, order in orders.items():
        counts = window_sums(order, L)
        lo, hi = counts.min(), counts.max()
        x_lo, x_hi = (al_fraction(b * dose_B, (L - b) * dose_A) for b in (lo, hi))
        print(f"  {name}: B {lo} to {hi}, Al fraction {x_lo:.3f} to {x_hi:.3f}")
print(f"HfO2 cycle / cation layer: {dose_A / metal_A**(2 / 3):.2f}")
print(f"Al2O3 cycle / cation layer: {dose_B / metal_B**(2 / 3):.2f}")
print(f"assumed growth loss on the other oxide: {100 * loss:.0f} %")
for name, order in orders.items():
    al, hf, height = with_surface_loss(order)
    changes = np.sum(order != np.roll(order, 1))
    x = al_fraction(al.sum(), hf.sum())
    film = supercycles * height.sum()
    print(f"  {name}: {changes} changes, film {film:.2f} nm, Al fraction {x:.3f}")
print(f"Al dose spread with loss: {al_spread:.2f}, bound {(1 - loss) * dose_B:.2f} per nm^2")
print(f"Hf dose spread with loss: {hf_spread:.2f}, bound {(1 + loss) * dose_A:.2f} per nm^2")
print(f"Al2O3 volume fraction: {volume_B:.3f}, unblurred RMS ripple {ripple_sharp:.3f}")
print(f"assumed blur (standard deviation): {blur:.2f} nm")
for name in orders:
    print(f"  RMS ripple after blur, {name}: {ripples[name]:.4f}")
print("verified")
```

Running it gives:

```
accumulator cases tested (N up to 13): 910
orders enumerated (N up to 10): 2046
N = 17, M = 5, e0 = 8, supercycles = 6
error after each cycle: 13 1 6 11 16 4 9 14 2 7 12 0 5 10 15 3 8
order, accumulator: ABAAABAABAABAAABA
order, sorted gaps: BAABAABAABAAABAAA
order, blocked: AAAAAAAAAAAABBBBB
cyclic gaps, accumulator: 4 3 3 4 3
cyclic gaps, sorted: 3 3 3 4 4
largest window spread, accumulator: 1 B cycles
largest window spread, sorted gaps: 2 B cycles
largest window spread, blocked: 5 B cycles
largest early-stop error, e0 = 0: 0.941 B cycles
largest early-stop error, e0 = 8: 0.471 B cycles
growth per cycle: HfO2 0.10, Al2O3 0.09 nm
film density: HfO2 9.5, Al2O3 3.0 g/cm^3
metal dose per cycle: Hf 2.72, Al 3.19 per nm^2
supercycle 1.65 nm, film 9.90 nm
largest window thickness spread, accumulator: 0.010 nm
nominal Al cation fraction: 0.328
L = 5: mean 1.471 B; 8 windows hold 2, 9 hold 1
  accumulator: B 1 to 2, Al fraction 0.227 to 0.439
  sorted gaps: B 1 to 2, Al fraction 0.227 to 0.439
  blocked: B 0 to 5, Al fraction 0.000 to 1.000
L = 10: mean 2.941 B; 16 windows hold 3, 1 hold 2
  accumulator: B 2 to 3, Al fraction 0.227 to 0.335
  sorted gaps: B 2 to 4, Al fraction 0.227 to 0.439
  blocked: B 0 to 5, Al fraction 0.000 to 0.540
HfO2 cycle / cation layer: 0.30
Al2O3 cycle / cation layer: 0.30
assumed growth loss on the other oxide: 20 %
  accumulator: 10 changes, film 8.76 nm, Al fraction 0.299
  sorted gaps: 10 changes, film 8.76 nm, Al fraction 0.299
  blocked: 2 changes, film 9.67 nm, Al fraction 0.323
Al dose spread with loss: 2.55, bound 2.55 per nm^2
Hf dose spread with loss: 3.26, bound 3.26 per nm^2
Al2O3 volume fraction: 0.273, unblurred RMS ripple 0.445
assumed blur (standard deviation): 0.30 nm
  RMS ripple after blur, accumulator: 0.0088
  RMS ripple after blur, sorted gaps: 0.0213
  RMS ripple after blur, blocked: 0.1779
verified
```
